# Thermopower of a Nondegenerate Parabolic Band with Power-Law Scattering: a numerical check

```python
# Result under test: for electrons in an isotropic parabolic 3D band, with
# Boltzmann statistics and relaxation time tau = tau0*(E/kT)**r, r > -5/2,
#     S = -(k/e) * [ln(Nc/n) + r + 5/2].
# S: thermopower; k: Boltzmann constant; e: elementary charge; n: density of
# band electrons; Nc = 2*(2 pi m k T/h^2)**1.5; E: energy above the band edge.
# Reduced energies are x = E/kT, and eta is chemical potential / kT.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma


def integral(function, lower=0.0, upper=80.0):
    return quad(function, lower, upper, epsabs=1e-14, epsrel=1e-10,
                limit=300)[0]


def open_circuit_thermopower(r, mass, tau0, mu, mu_slope):
    """Units hbar = e = kT = 1, temperature slope 1. The local Fermi function
    is differentiated numerically and the field that stops the current found."""
    t, wt = np.polynomial.legendre.leggauss(200)
    c, wc = np.polynomial.legendre.leggauss(16)
    k_max = np.sqrt(2 * mass * 50)
    k = 0.5 * k_max * (t[:, None] + 1)
    kx = k * c[None, :]
    k_perp_squared = k**2 - kx**2
    measure = (0.5 * k_max * wt[:, None] * wc[None, :] * k**2
               * 2 * np.pi * 2 / (2 * np.pi)**3)

    def fermi(k_along, temperature, potential):
        energy = (k_along**2 + k_perp_squared) / (2 * mass)
        return 1 / (np.exp((energy - potential) / temperature) + 1)

    h = 1e-4
    dk = h * np.sqrt(mass)
    df_dx = (fermi(kx, 1 + h, mu + mu_slope * h)
             - fermi(kx, 1 - h, mu - mu_slope * h)) / (2 * h)
    df_dk = (fermi(kx + dk, 1, mu) - fermi(kx - dk, 1, mu)) / (2 * dk)
    tau = tau0 * (k**2 / (2 * mass))**r
    vx = kx / mass
    field = np.sum(measure * tau * vx**2 * df_dx) / np.sum(
        measure * tau * vx * df_dk)
    density = np.sum(measure * fermi(kx, 1, mu))
    return field + mu_slope, density


largest_error = 0.0
for r in (-0.5, 0.0, 0.5, 1.5):
    for mass, tau0, mu_slope in ((1.0, 1.0, 0.0), (0.3, 7.0, -4.0)):
        s_numeric, density = open_circuit_thermopower(
            r, mass, tau0, -15.0, mu_slope)
        nc_reduced = 2 * (mass / (2 * np.pi))**1.5
        s_formula = -(np.log(nc_reduced / density) + r + 2.5)
        largest_error = max(largest_error, abs(s_numeric - s_formula))
# Tolerance covers finite differences and the residual Fermi statistics.
assert largest_error < 1e-5

# At r = -5/2 the conductivity integral grows as the logarithm of the cutoff.
# Substituting x = exp(y) resolves the band edge.
growth = integral(lambda y: np.exp(-np.exp(y)), np.log(1e-8), np.log(1e-4))
assert abs(growth - np.log(1e4)) < 1e-3


def fermi_thermopower(density_ratio, r):
    """|S| in k/e with full Fermi statistics; density_ratio = n/Nc."""
    def occupation(x, eta):
        return 1 / (np.exp(x - eta) + 1)

    def density_error(eta):
        return (2 / np.sqrt(np.pi) * integral(
            lambda x: np.sqrt(x) * occupation(x, eta)) - density_ratio)

    eta = brentq(density_error, -20, 20, xtol=1e-12)

    def weight(x):
        f = occupation(x, eta)
        return x**(r + 1.5) * f * (1 - f)

    return integral(lambda x: x * weight(x)) / integral(weight) - eta


for r in (-0.5, 0.5, 1.5):
    z = 0.01
    correction = z * ((r + 2.5) * 2**(-(r + 2.5)) - 2**-1.5)
    actual = fermi_thermopower(z, r) - (-np.log(z) + r + 2.5)
    assert abs(actual - correction) < 0.3 * z**2


def hall_factor(r):
    return gamma(2 * r + 2.5) * gamma(2.5) / gamma(r + 2.5)**2


# Hall factor from the full conductivity tensor in a weak magnetic field.
for r in (-0.5, 0.5, 1.5):
    cyclotron = 1e-4
    norm = integral(lambda x: x**1.5 * np.exp(-x))
    sigma_xx = integral(lambda x: x**(1.5 + r) * np.exp(-x)
                        / (1 + (cyclotron * x**r)**2)) / norm
    sigma_xy_over_b = integral(lambda x: x**(1.5 + 2 * r) * np.exp(-x)
                               / (1 + (cyclotron * x**r)**2)) / norm
    hall = sigma_xy_over_b / (sigma_xx**2 + (cyclotron * sigma_xy_over_b)**2)
    assert abs(hall / hall_factor(r) - 1) < 1e-4


def nonparabolic_shift(a, r):
    """Change of |S| in k/e for E(1+alpha E) = hbar^2 k^2/2m, a = alpha*kT,
    with tau as a function of energy held fixed."""
    states = integral(lambda x: np.sqrt(x * (1 + a * x)) * (1 + 2 * a * x)
                      * np.exp(-x)) / gamma(1.5)

    def weight(x):
        return (x * (1 + a * x))**1.5 / (1 + 2 * a * x) * x**r * np.exp(-x)

    mean_energy = integral(lambda x: x * weight(x)) / integral(weight)
    return np.log(states) + mean_energy - (r + 2.5)


for r in (-0.5, 0.5, 1.5):
    a = 1e-4
    assert abs(nonparabolic_shift(a, r)
               - a * (3.75 - (r + 2.5) / 2)) < 2e-6


def polar_optical_energy(theta, levels, nodes):
    """Mean transported energy / kT for inelastic polar-optical scattering.
    theta = phonon energy / kT; energies are in phonon units on a ladder.
    Returns the field-driven value and the heat-driven (Onsager) value."""
    t, wt = np.polynomial.legendre.leggauss(nodes)
    u = 0.5 * (t + 1)
    phonons = 1 / np.expm1(theta)
    charge = heat = thermal_charge = 0.0
    for start, w in zip(u**2, wt * u):
        x = start + np.arange(levels)
        k = np.sqrt(x)
        low, high = k[:-1], k[1:]
        a, b = low**2 + high**2, 2 * low * high
        angle0 = 2 / b * np.log((high + low) / (high - low))
        angle1 = (a * angle0 - 2) / b
        out = np.zeros(levels)
        out[:-1] += phonons * high * angle0
        out[1:] += (phonons + 1) * low * angle0
        matrix = (np.diag(out) - np.diag(phonons * high * angle1, 1)
                  - np.diag((phonons + 1) * low * angle1, -1))
        response = np.linalg.solve(matrix, np.column_stack((k, x * k)))
        weight = w * x * np.exp(-theta * x)
        charge += np.sum(weight * response[:, 0])
        heat += np.sum(weight * x * response[:, 0])
        thermal_charge += np.sum(weight * response[:, 1])
    return theta * heat / charge, theta * thermal_charge / charge


# High-temperature limit: effective exponent 1/2, up to small phonon energy.
hot_energy, _ = polar_optical_energy(0.05, 1000, 10)
assert abs(hot_energy - 3.0) < 0.03

# Worked example: n-type InP film; material inputs are rough typical values,
# but the impurity share is an arbitrary choice, not an estimate for this density.
T = 300.0
n_cm3 = 1e16
mass_ratio = 0.08
hole_mass_ratio = 0.6
gap_eV = 1.34
phonon_meV = 43.0
thickness_nm = 1000.0
sound_speed = 5000.0
deformation_eV = 7.0
elastic_GPa = 100.0
impurity_share = 0.2
r_main = 0.5

kT = const.k * T
kT_eV = kT / const.e
unit = const.k / const.e * 1e6


def band_density_cm3(ratio):
    return 2 * (2 * np.pi * ratio * const.m_e * kT / const.h**2)**1.5 * 1e-6


Nc = band_density_cm3(mass_ratio)
Nv = band_density_cm3(hole_mass_ratio)
log_term = np.log(Nc / n_cm3)


def magnitude(r, density=n_cm3):
    return unit * (np.log(Nc / density) + r + 2.5)


theta = phonon_meV * 1e-3 / kT_eV
levels = int(50 / theta) + 2
polar_energy, onsager_energy = polar_optical_energy(theta, levels, 24)
coarse_energy, _ = polar_optical_energy(theta, levels, 12)
assert abs(polar_energy - onsager_energy) < 1e-8
assert abs(polar_energy - coarse_energy) < 1e-4
r_effective = polar_energy - 2.5
polar_shift = unit * (r_effective - r_main)

alpha = (1 - mass_ratio)**2 / gap_eV
band_shift = unit * nonparabolic_shift(alpha * kT_eV, r_main)


def mixed_weight(x):
    # tau = 1/(x**-0.5 + share*x**-1.5), written without a pole at x = 0
    return x**3 / (x + impurity_share) * np.exp(-x)


mixed_energy = integral(lambda x: x * mixed_weight(x)) / integral(mixed_weight)
mixed_shift = unit * (mixed_energy - r_main - 2.5)

# Acoustic-phonon mobility: golden-rule rate, then average over energy.
m = mass_ratio * const.m_e
D = deformation_eV * const.e
c_l = elastic_GPa * 1e9
states_per_spin = m**1.5 * np.sqrt(2 * kT) / (2 * np.pi**2 * const.hbar**3)
rate_at_kT = 2 * np.pi / const.hbar * D**2 * kT / c_l * states_per_spin
tau_mean = (integral(lambda x: x * np.exp(-x))
            / integral(lambda x: x**1.5 * np.exp(-x)) / rate_at_kT)
mu_acoustic = const.e * tau_mean / m
mu_closed = (2 * np.sqrt(2 * np.pi) * const.e * const.hbar**4 * c_l
             / (3 * m**2.5 * kT**1.5 * D**2))
assert abs(mu_acoustic / mu_closed - 1) < 1e-7
drag = sound_speed * thickness_nm * 1e-9 / (mu_acoustic * T) * 1e6
hole_ratio = Nc * Nv * np.exp(-gap_eV / kT_eV) / n_cm3**2
r_hall = hall_factor(r_main)

print(f"largest error of formula, Boltzmann test: {largest_error:.1e} k/e")
print(f"conductivity growth at r=-5/2, cutoff 1e-4 to 1e-8: {growth:.4f}")
print(f"temperature: {T:.0f} K")
print(f"electron density n: {n_cm3:.1e} cm^-3")
print(f"electron mass: {mass_ratio:.2f} m_e")
print(f"thermal energy kT: {kT_eV * 1e3:.2f} meV")
print(f"k/e: {unit:.3f} uV/K")
print(f"Nc: {Nc:.3e} cm^-3")
print(f"n/Nc: {n_cm3 / Nc:.5f}")
print(f"ln(Nc/n): {log_term:.4f}")
print(f"chemical potential from band edge: {-log_term * kT_eV * 1e3:.1f} meV")
print(f"mean transported energy, r=1/2: {(r_main + 2.5) * kT_eV * 1e3:.2f} meV")
print(f"density part of |S|: {unit * log_term:.1f} uV/K")
print(f"energy part of |S|, r=1/2: {unit * (r_main + 2.5):.1f} uV/K")
for r in (-0.5, 0.5, 1.5):
    print(f"S for r={r:+.1f}: {-magnitude(r):.1f} uV/K")
print(f"fall of |S| per decade of n: {unit * np.log(10):.1f} uV/K")
print(f"Hall factor, r=1/2: {r_hall:.4f}")
print(f"|S| shift if Hall density is used, with this Hall factor: {unit * np.log(r_hall):+.1f} uV/K")
for density in (1e16, 1e17, 1e18):
    exact_statistics = unit * fermi_thermopower(density / Nc, r_main)
    print(f"n={density:.0e} cm^-3: |S| simple {magnitude(r_main, density):.2f},"
          f" Fermi {exact_statistics:.2f} uV/K")
print(f"optical phonon energy: {phonon_meV:.0f} meV")
print(f"phonon energy / kT: {theta:.3f}")
print(f"inelastic polar mean energy / kT: {polar_energy:.4f}")
print(f"inelastic polar effective r: {r_effective:.4f}")
print(f"effective r when kT = 20 phonon energies: {hot_energy - 2.5:.4f}")
print(f"|S| shift, inelastic polar scattering: {polar_shift:+.1f} uV/K")
print(f"|S| with inelastic polar scattering: "
      f"{unit * (log_term + polar_energy):.1f} uV/K")
print(f"band gap: {gap_eV:.2f} eV")
print(f"nonparabolicity alpha: {alpha:.3f} 1/eV")
print(f"|S| shift, nonparabolic band at fixed tau(E): {band_shift:+.1f} uV/K")
print(f"impurity/polar rate ratio at E=kT: {impurity_share:.1f}")
print(f"|S| shift, impurity admixture in elastic model: {mixed_shift:+.1f} uV/K")
print(f"film thickness: {thickness_nm:.0f} nm")
print(f"sound speed: {sound_speed:.0f} m/s")
print(f"deformation potential: {deformation_eV:.1f} eV")
print(f"elastic constant: {elastic_GPa:.0f} GPa")
print(f"acoustic-limited mobility: {mu_acoustic * 1e4:.2e} cm^2/Vs")
print(f"|S| addition, phonon drag estimate: {drag:+.1f} uV/K")
print(f"hole mass: {hole_mass_ratio:.1f} m_e")
print(f"equilibrium hole/electron ratio: {hole_ratio:.1e}")
print("no test failed")
```

Running it gives:

```
largest error of formula, Boltzmann test: 8.3e-06 k/e
conductivity growth at r=-5/2, cutoff 1e-4 to 1e-8: 9.2102
temperature: 300 K
electron density n: 1.0e+16 cm^-3
electron mass: 0.08 m_e
thermal energy kT: 25.85 meV
k/e: 86.173 uV/K
Nc: 5.678e+17 cm^-3
n/Nc: 0.01761
ln(Nc/n): 4.0392
chemical potential from band edge: -104.4 meV
mean transported energy, r=1/2: 77.56 meV
density part of |S|: 348.1 uV/K
energy part of |S|, r=1/2: 258.5 uV/K
S for r=-0.5: -520.4 uV/K
S for r=+0.5: -606.6 uV/K
S for r=+1.5: -692.8 uV/K
fall of |S| per decade of n: 198.4 uV/K
Hall factor, r=1/2: 1.1045
|S| shift if Hall density is used, with this Hall factor: +8.6 uV/K
n=1e+16 cm^-3: |S| simple 606.59, Fermi 606.63 uV/K
n=1e+17 cm^-3: |S| simple 408.17, Fermi 408.52 uV/K
n=1e+18 cm^-3: |S| simple 209.75, Fermi 214.58 uV/K
optical phonon energy: 43 meV
phonon energy / kT: 1.663
inelastic polar mean energy / kT: 1.9698
inelastic polar effective r: -0.5302
effective r when kT = 20 phonon energies: 0.4993
|S| shift, inelastic polar scattering: -88.8 uV/K
|S| with inelastic polar scattering: 517.8 uV/K
band gap: 1.34 eV
nonparabolicity alpha: 0.632 1/eV
|S| shift, nonparabolic band at fixed tau(E): +3.7 uV/K
impurity/polar rate ratio at E=kT: 0.2
|S| shift, impurity admixture in elastic model: +7.1 uV/K
film thickness: 1000 nm
sound speed: 5000 m/s
deformation potential: 7.0 eV
elastic constant: 100 GPa
acoustic-limited mobility: 6.89e+04 cm^2/Vs
|S| addition, phonon drag estimate: +2.4 uV/K
hole mass: 0.6 m_e
equilibrium hole/electron ratio: 2.0e-18
no test failed
```
